How p/√ε behaves below continuous and tricritical ferroelectric transitions

Q: The pyroelectric coefficient p grows as a ferroelectric is warmed towards its transition, but so does the permittivity ε. Why divide one by the square root of the other?

A: Because that is how signal compares with thermal noise. Warm an electroded plate of area S by ΔT and it releases a charge pSΔT. The plate is also a capacitor K, and equipartition gives its fluctuating charge ⟨Q²⟩/(2K) = k_BT/2, an rms charge √(k_BT K). Since K is proportional to ε, signal over noise goes as p/√ε for a given area, thickness and temperature rise.

Q: Then say what is being assumed before any exponent appears.

A: A uniaxial crystal in a single domain, at fixed stress, with short-circuited electrodes, treated in mean field. Let t = Tc − T, positive below Tc. The free energy per volume, measured from that of the state P = 0, is

G = −a0 t P²/2 + b P⁴/4 + c P⁶/6 − E P,

with a0 > 0, c ≥ 0, and a0, b, c independent of temperature. For b > 0 the transition is continuous (second order). For b = 0 and c > 0 it is tricritical, the border with first-order transitions. I take P > 0 and define

p = −dP/dT at fixed E,  χ = dP/dE at fixed T,  R = p/√χ.

Here p is positive, since P shrinks on warming, and χ is in SI units, so it contains ε0. I use χ for ε, leaving out a background permittivity that stays finite at Tc.

Q: A sixth-order polynomial has several stationary points. Which one do you follow?

A: Setting dG/dP = 0 gives the equation of state

E = −a0 t P + b P³ + c P⁵.

At E = 0 and P ≠ 0, divide by P:

a0 t = b P² + c P⁴.  (1)

This is a quadratic in P². For b ≥ 0 and t > 0 its roots have product −a0t/c, so one is negative and is discarded. The other is

P² = [−b + √(b² + 4a0ct)]/(2c) = 2a0t/[b + √(b² + 4a0ct)].

The second form follows on multiplying above and below by b + √(b² + 4a0ct), and it survives c = 0. Between P = 0 and this root dG/dP is negative, so G falls from zero to its minimum there: the ordered state is the stable one.

Q: And the susceptibility?

A: Differentiate the equation of state with respect to P at fixed T:

1/χ = dE/dP = −a0t + 3bP² + 5cP⁴.

Replace a0t by (1):

1/χ = 2bP² + 4cP⁴.  (2)

It is positive, as stability requires.

Q: Now p. Differentiating that nested square root will be unpleasant.

A: It can be avoided. Vary T in the equation of state while E stays fixed. Since dt/dT = −1, the explicit temperature dependence contributes +a0P, and the change of P contributes (1/χ)dP/dT. Their sum must vanish:

a0P + (1/χ)dP/dT = 0, so p = a0Pχ.  (3)

Heating weakens the term that favours order, which acts like an opposing field a0P per kelvin; the crystal answers with its susceptibility. Dividing (3) by √χ gives

R = a0P√χ.  (4)

Q: That is zero times infinity at Tc. It could do anything.

A: The product is settled by (2). Factor out P²:

1/χ = P²(2b + 4cP²), so P√χ = 1/√(2b + 4cP²).

The vanishing P has cancelled. From the first form of the root, 4cP² = −2b + 2√(b² + 4a0ct), so

2b + 4cP² = 2√(b² + 4a0ct),

and therefore

R = a0/[√2 (b² + 4a0ct)^(1/4)].  (5)

Q: So what happens at a continuous transition?

A: With b > 0, let t go to zero in (5):

R → a0/√(2b),

a constant. The separate laws show how. To leading order P = √(a0t/b), so p = ½√(a0/b) t^(−1/2), while 1/χ = 2a0t. Then

R = ½√(a0/b) t^(−1/2) × √(2a0) t^(1/2) = a0/√(2b).

Both p and √χ diverge as t^(−1/2), and the ratio keeps neither divergence.

Q: And at the tricritical point?

A: Put b = 0. Now P = (a0t/c)^(1/4), and differentiation gives

p = P/(4t) = ¼(a0/c)^(1/4) t^(−3/4).

From (2), 1/χ = 4cP⁴ = 4a0t. Hence

R = ¼(a0/c)^(1/4) t^(−3/4) × 2√a0 t^(1/2) = ½ a0^(3/4) c^(−1/4) t^(−1/4).  (6)

The susceptibility has the same exponent as before, with half the amplitude. What changes is the polarization: it rises more steeply below Tc, so p diverges faster than √χ.

Q: A crystal rarely has b equal to zero, or c equal to zero. Which law would I see?

A: Both, in different ranges. Write (5) as

R = [a0/√(2b)] (1 + t/t*)^(−1/4),  t* = b²/(4a0c).

For t ≪ t* the bracket is 1 − t/(4t*), and R is nearly flat. For t ≫ t*, R follows the tricritical law. The local exponent is

d ln R/d ln t = −¼ t/(t + t*).

As b shrinks, t* shrinks as b² and the flat region retreats into Tc.

Q: Give me numbers, and say where they come from.

A: I take round model parameters in the regime of Sn2P2S6, a uniaxial ferroelectric near tricritical behaviour. They are rough typical values, not a fit: Tc = 337 K, a0 = 1.6×10⁶ J m C⁻² K⁻¹, b = 7×10⁸ J m⁵ C⁻⁴ and c = 3.5×10¹⁰ J m⁹ C⁻⁶. The comparison case has b = 0 with a0, c and Tc held fixed. The crossover is at

t* = (7×10⁸)²/(4 × 1.6×10⁶ × 3.5×10¹⁰) = 2.19 K.

At t = 1 K in the continuous case,

P² = 3.2×10⁶/(7.00×10⁸ + 8.45×10⁸) = 2.07×10⁻³ C² m⁻⁴,

so P = 4.55 μC/cm². Equation (2) gives

1/χ = 2.90×10⁶ + 0.60×10⁶ = 3.50×10⁶ m/F,

or ε_r = χ/ε0 ≈ 32,300. Equation (3) gives p = 1.6×10⁶ × 0.0455/(3.50×10⁶) = 0.0208 C m⁻² K⁻¹, which is 2080 nC/(cm² K). In practical units the ratio is

r = p/√ε_r = 2080/√32,300 = 11.6 nC/(cm² K).

The same steps at other temperatures give r, in nC/(cm² K):

t = 0.01 K: continuous 12.7, tricritical 48.9
t = 0.1 K: continuous 12.6, tricritical 27.5
t = 1 K: continuous 11.6, tricritical 15.5
t = 10 K: continuous 8.3, tricritical 8.7

Over the first two decades the continuous value changes by 9% of its value at 0.01 K, while the tricritical value falls by √10 = 3.16. At 10 K, beyond t*, the two cases nearly agree.

Q: At 1 K, is the tricritical advantage a larger pyroelectric coefficient?

A: No. There p is 2080 nC/(cm² K) in the continuous case and 2060 in the tricritical one. The advantage comes from the permittivity, about 17,600 against 32,300. Closer in, p takes over: at 0.01 K it is 65,000 against 23,900 nC/(cm² K), while the permittivities still differ by a factor of two.

Q: If lowering b to zero helps, why not go further, to a first-order transition?

A: Let b = −|b|. The root of (1) with the plus sign is still the ordered minimum, and (5) holds on it. But that state must now compete with P = 0. They coexist when G = 0 together with dG/dP = 0. Divide the first condition by P²/2 and the second by P:

−a0t + bP²/2 + cP⁴/3 = 0,
−a0t + bP² + cP⁴ = 0.

Subtract the first from the second: bP²/2 + 2cP⁴/3 = 0, so P² = 3|b|/(4c). Put this in the second:

a0t = −3b²/(4c) + 9b²/(16c) = −3b²/(16c).

The negative t means that coexistence lies above Tc. There b² + 4a0ct = b² − 3b²/4 = b²/4, whose fourth root is √(|b|/2), and (5) becomes

R = a0/√|b|.

This is finite. With |b| = 7×10⁸ in the same units, coexistence lies 1.64 K above Tc and r = 18.0 nC/(cm² K), larger by √2 than the continuous limit of 12.7. A superheated crystal could follow (5) further, towards its limit of stability at b² + 4a0ct = 0, where R diverges. In equilibrium the transition comes first. Within this model at zero field, the equilibrium divergence belongs to b = 0. For b < 0 a field can restore it: the line of first-order transitions ends at a critical point, where χ diverges while P stays finite.

Q: A divergent signal-to-noise ratio makes me suspicious. Does thermodynamics allow it?

A: It does, and it sends the bill as heat capacity. The entropy due to order is S = −∂G/∂T at fixed P and E. The temperature enters G through +a0(T − Tc)P²/2, so

S = −a0P²/2.

Warming at E = 0 then costs an excess heat capacity

ΔC = T dS/dT = −T a0P dP/dT = T a0P p.

By (3), a0P = p/χ, so

ΔC = T p²/χ = T R².  (7)

The squared ratio is the excess heat capacity divided by T. A constant R is the finite Landau jump; R ∝ t^(−1/4) is the tricritical anomaly ΔC ∝ t^(−1/2). The heat needed to reach Tc stays finite, because t^(−1/2) can be integrated down to t = 0.

Q: Then the element becomes harder to warm just as its ratio improves. Does the detector gain anything?

A: Something, but not without limit. Suppose the absorbed energy is fixed, the element's own heat capacity sets its temperature rise, and the noise is the full equilibrium charge fluctuation of the first answer. Apart from constants and the element's size, the material figure is

M = p/(C√χ) = R/(C0 + T R²),

where C0 is the heat capacity per volume at fixed P. Since (√C0 − R√T)² ≥ 0, we have C0 + TR² ≥ 2R√(TC0), and so

M ≤ 1/[2√(TC0)],

with equality when TR² = C0. In the tricritical case, (6) turns that condition into

T a0^(3/2)/(4√(ct)) = C0, so t = a0³T²/(16cC0²).

Closer to Tc the excess heat dominates, M ≈ 1/(TR), and M falls as t^(1/4).

For a rough C0 = 1.8 J/(cm³ K) and T ≈ Tc, the optimum is at t = 0.26 K. The bound is

1/[2√(337 × 1.8×10⁶)] = 2.03×10⁻⁵ Pa^(−1/2).

At t = 0.01 K the tricritical excess is 9.1 J/(cm³ K), five times C0, and M has dropped to 1.51×10⁻⁵ Pa^(−1/2). The continuous case at the same t has an excess of 0.62 J/(cm³ K) and M = 1.77×10⁻⁵ Pa^(−1/2). The tricritical optimum beats that value by about 15%, although r itself diverges.

This optimum depends on the kind of noise. The full fluctuation includes charge released by the element's own temperature fluctuations, which supply a part Tp²/C of χ, with C = C0 + TR². If instead the noise comes from dielectric loss at frequencies too high for heat exchange, only the adiabatic part counts: χ − Tp²/C = χC0/C. With a fixed loss tangent left out, the figure is then R/√(C0C), which has no optimum and rises towards 1/√(TC0) as R diverges. The gain is still limited.

Q: You left out the background permittivity. Can it spoil the exponents?

A: Not the limiting ones. If the total is ε = χ + ε0ε_b, then

p/√ε = R/√(1 + ε0ε_b/χ),

and the correction vanishes as χ diverges. With a rough ε_b = 40 at t = 1 K, the ratio falls by 0.06% in the continuous case and 0.11% in the tricritical one.

Q: And a small built-in field?

A: That does change the limit. Equation (3) was derived at fixed E, so it still holds. But a0t is now bP² + cP⁴ − E/P, and (2) gains a term E/P. Dividing by P² as before,

R = a0/√(2b + 4cP² + E/P³).

At Tc with b = 0, the equation of state gives E = cP⁵, so the root becomes √(5cP²) with P = (E/c)^(1/5). That is finite: a field along P cuts off the divergence. For b > 0 and c = 0, the value at Tc is a0/√(3b) instead of a0/√(2b). Solving the equation of state numerically for a stray field of 0.1 kV/cm at t = 1 K lowers r by 3.5% in the continuous case and 2.6% in the tricritical one, relative to zero field.

Q: Mean field is least trustworthy near Tc. How much do fluctuations matter?

A: They can be sized at one loop. A polarization wave of wavevector q, at angle θ to the polar axis, has stiffness A + gq² + D cos²θ. Here A is the Landau curvature, g the gradient coefficient, and D = 1/(ε0ε_b) the cost of the wave's own depolarizing field. Its mean square amplitude is k_BT divided by the stiffness. The part of ⟨δP²⟩ left at A = 0 is absorbed in Tc and b. What is lost when A > 0 is, with μ = cos θ,

δ(A) = (k_BT/2π²) ∫₀¹dμ ∫₀^∞ q²dq [1/(gq² + Dμ²) − 1/(A + gq² + Dμ²)].

The q integral equals π[√(A + Dμ²) − √D μ]/(2g^(3/2)). The μ integral is then elementary, and for A ≪ D

δ(A) ≈ k_BT A [ln(2√(D/A)) + ½]/(8π g^(3/2) √D).

Each wave adds (k_BT/2) ln(stiffness) to the free energy, so the equation of state for E gains −½δ(A)dA/dP. I solved it numerically with k_BT taken at Tc and a rough g = 10⁻¹⁰ J m³ C⁻², then took differences in T and E for p and χ. At t = 1 K, r rises by about 4% in the continuous case and 6% in the tricritical one. These are estimates of size only. Stopping the q integral at 5×10⁹ m⁻¹, roughly the zone boundary, lowers them to 2.6% and 4.0%; halving g as well raises them to about 9% and 15%.

The logarithm matters in principle. In the continuous case δ/A grows slowly without limit as A → 0, so the correction eventually stops being small. "Constant" is a mean-field statement, which an ideal uniaxial crystal, free of defects and stray fields, should obey up to slow logarithmic drift.

Q: How does all this sit beside a real detector?

A: A common detector crystal such as LiTaO3, used far below its Tc, has p of roughly 20 nC/(cm² K) and ε_r of roughly 50, so r is near 3. The model's 8 to 9 at t = 10 K is higher, but it requires the element to be held near 327 K. Its permittivities of millions at t = 0.01 K are far from typical and should be read as the model's mathematics. Real elements break the assumptions of a single sharp Tc, zero internal field and constant loss. The stray field above lowers r by about 3% at 1 K and by 11% at 0.26 K; I have not sized a spread of Tc or a rising loss. A spread comparable with t would mix different values of t within one element, so the tricritical optimum at 0.26 K would need a crystal uniform, and a temperature steady, to well below that. If those conditions fail, working several kelvin below Tc gives up some r for a response that varies less with temperature.
